# Insertion loss and isolation of a series GaN switch: a program that tests the result

```python
# Result under test: a series switch of impedance Z in a matched line Z0 has
#   loss = 20 log10 |1 + Z/(2 Z0)|  (available power over load power, in dB).
# Closed: Z = r_on, so IL  = 20 log10(1 + r_on/(2 Z0)).
# Open:   Z = 1/(j w c_off), so ISO = 10 log10(1 + (1/(2 w c_off Z0))^2).
# r_on: on-resistance, c_off: off-capacitance, w = 2 pi f, Z0: line impedance.
# Independent roads: nodal analysis, time integration, chain matrices.
import numpy as np
from scipy.integrate import solve_ivp

z0, r_on, c_off, freq = 50.0, 2.0, 0.1e-12, 10e9
w = 2 * np.pi * freq
p_av = 10.0                                # available power, W
v_s = np.sqrt(8 * z0 * p_av)               # peak source voltage, V


def db(power_ratio):
    return 10 * np.log10(power_ratio)


def nodal(z_switch, y_shunt=0.0):
    """Solve Kirchhoff's current law for the voltages at both terminals."""
    y = 1 / z_switch
    diag = 1 / z0 + y_shunt + y
    matrix = np.array([[diag, -y], [-y, diag]], dtype=complex)
    return np.linalg.solve(matrix, np.array([v_s / z0, 0], dtype=complex))


def nodal_loss(z_switch, y_shunt=0.0):
    v_out = nodal(z_switch, y_shunt)[1]
    return db(p_av / (abs(v_out)**2 / (2 * z0)))


# Derived formulas
x_off = 1 / (w * c_off)
il = 20 * np.log10(1 + r_on / (2 * z0))
iso = db(1 + (x_off / (2 * z0))**2)
reflected = (r_on / (2 * z0 + r_on))**2
absorbed = 4 * z0 * r_on / (2 * z0 + r_on)**2
i_peak = v_s / (2 * z0 + r_on)
v_peak = v_s * x_off / np.hypot(2 * z0, x_off)

# Closed state: loss, reflection, heat and current from node voltages
v1, v2 = nodal(r_on)
heat = abs(v1 - v2)**2 / (2 * r_on)
assert abs(nodal_loss(r_on) - il) < 1e-9
assert abs(abs(2 * v1 / v_s - 1)**2 - reflected) < 1e-10
assert abs(heat / p_av - absorbed) < 1e-10
assert abs(abs(v1 - v2) / r_on - i_peak) < 1e-9

# Open state: integrate the capacitor voltage in time (unit: ps)
period = 1e12 / freq
tau = 2 * z0 * c_off * 1e12
times = 10 * period + period * np.arange(400) / 400


def source(t):
    return v_s * np.cos(2 * np.pi * t / period)


sol = solve_ivp(lambda t, v: (source(t) - v) / tau, (0, 11 * period), [0.0],
                method="DOP853", t_eval=times, rtol=1e-10, atol=1e-10,
                max_step=period / 50)
assert sol.success
current = (source(times) - sol.y[0]) / (2 * z0)
p_direct = np.mean((source(times) / 2)**2) / z0   # load power, no switch
p_open = np.mean(current**2) * z0
iso_time = db(p_direct / p_open)
assert abs(p_direct / p_av - 1) < 1e-9
assert abs(iso_time - iso) < 1e-5
# 400 samples per period can miss the peak by up to 3e-5 of its height
assert abs(np.max(np.abs(sol.y[0])) / v_peak - 1) < 1e-4
open_reflected = abs(2 * nodal(-1j * x_off)[0] / v_s - 1)**2
assert abs(open_reflected + p_open / p_av - 1) < 1e-6


# Matched lines of any length on either side leave both losses unchanged
def line(theta):
    return np.array([[np.cos(theta), 1j * z0 * np.sin(theta)],
                     [1j * np.sin(theta) / z0, np.cos(theta)]])


for z_switch, expected in ((r_on, il), (-1j * x_off, iso)):
    for left, right in ((0.4, 1.3), (2.1, 0.7)):
        m = line(left) @ np.array([[1, z_switch], [0, 1]]) @ line(right)
        s21 = 2 / (m[0, 0] + m[0, 1] / z0 + m[1, 0] * z0 + m[1, 1])
        assert abs(-db(abs(s21)**2) - expected) < 1e-9

# Common mistakes and the small-resistance rule
il_linear = 20 / np.log(10) * r_on / (2 * z0)
iso_sum = 20 * np.log10(1 + x_off / (2 * z0))
iso_drop = 20 * np.log10(x_off / (2 * z0))
assert abs(il_linear - nodal_loss(r_on)) < 0.01 * il
assert iso_drop < iso_time < iso_sum

# Width scaling at fixed r_on * c_off for a target isolation
target = 20.0
c_new = 1 / (2 * w * z0 * np.sqrt(10**(target / 10) - 1))
r_new = r_on * c_off / c_new
il_new = nodal_loss(r_new)
assert abs(nodal_loss(1 / (1j * w * c_new)) - target) < 1e-9
assert il_new > il

# Neglected effects, rough typical values
t_ref, t_hot, exponent = 300.0, 400.0, 1.5
l_series, c_shunt, r_leak, r_access = 0.05e-9, 0.02e-12, 5e3, 2.0
r_hot = r_on * (t_hot / t_ref)**exponent
z_l, y_sh, z_c = 1j * w * l_series, 1j * w * c_shunt, -1j * x_off
on_shift = {
    "hot channel": nodal_loss(r_hot) - il,
    "series inductance": nodal_loss(r_on + z_l) - il,
    "shunt capacitance": nodal_loss(r_on, y_sh) - il,
    "parallel c_off": nodal_loss(1 / (1 / r_on + 1 / z_c)) - il}
off_shift = {
    "series inductance": nodal_loss(z_c + z_l) - iso,
    "shunt capacitance": nodal_loss(z_c, y_sh) - iso,
    "leakage": nodal_loss(1 / (1 / z_c + 1 / r_leak)) - iso,
    "access resistance": nodal_loss(z_c + r_access) - iso}
assert max(on_shift, key=lambda k: abs(on_shift[k])) == "hot channel"
assert max(off_shift, key=lambda k: abs(off_shift[k])) == "shunt capacitance"
il_all = nodal_loss(1 / (1 / r_hot + 1 / z_c) + z_l, y_sh)
iso_all = nodal_loss(1 / (1 / (z_c + r_access) + 1 / r_leak) + z_l, y_sh)

# Power handling, rough typical device limits
width, i_sat_per_mm, r_th = 1.0, 1.0, 30.0
v_pinch, v_break = -3.0, 100.0
i_sat = width * i_sat_per_mm
rise = r_th * heat
il_warm = nodal_loss(r_on * ((t_ref + rise) / t_ref)**exponent)
v_gate = v_pinch - v_peak / 2
v_gate_peak = abs(v_gate) + v_peak / 2
assert i_peak < i_sat and v_gate_peak < v_break

print(f"Line impedance: {z0:.0f} ohm; frequency: {freq/1e9:.0f} GHz")
print(f"On-resistance: {r_on:.1f} ohm; off-capacitance: {c_off*1e12:.2f} pF")
print(f"Product r_on*c_off: {r_on*c_off*1e15:.0f} fs")
print(f"Closed: 1 + r_on/(2 Z0) = {1+r_on/(2*z0):.4f}")
print(f"Insertion loss, formula: {il:.4f} dB")
print(f"Insertion loss, nodal analysis: {nodal_loss(r_on):.4f} dB")
print(f"Insertion loss, linear rule: {il_linear:.4f} dB")
print(f"Closed, transmitted fraction: {100*10**(-il/10):.2f} %")
print(f"Closed, reflected fraction: {100*reflected:.3f} %")
print(f"Closed, absorbed fraction: {100*absorbed:.2f} %")
print(f"Open reactance magnitude: {x_off:.2f} ohm")
print(f"Open: X/(2 Z0) = {x_off/(2*z0):.4f}")
print(f"Open: 1 + (X/(2 Z0))^2 = {1+(x_off/(2*z0))**2:.4f}")
print(f"Isolation, formula: {iso:.4f} dB")
print(f"Isolation, time integration: {iso_time:.4f} dB")
print(f"Open, transmitted fraction: {100*p_open/p_av:.2f} %")
print(f"Open, reflected fraction: {100*open_reflected:.2f} %")
print(f"Mistake, magnitudes added: {iso_sum:.2f} dB")
print(f"Mistake, the 1 dropped: {iso_drop:.2f} dB")
print(f"Target isolation of one scaled device: {target:.0f} dB")
print(f"  needed off-capacitance: {c_new*1e12:.4f} pF")
print(f"  width relative to original: {c_new/c_off:.3f}")
print(f"  resulting on-resistance: {r_new:.2f} ohm")
print(f"  resulting insertion loss: {il_new:.2f} dB")
print(f"Rough temperatures: {t_ref:.0f} K, {t_hot:.0f} K; power {exponent}")
print(f"Hot on-resistance: {r_hot:.2f} ohm")
print(f"Rough series inductance: {l_series*1e9:.2f} nH")
print(f"Rough shunt capacitance per terminal: {c_shunt*1e12:.2f} pF")
print(f"Rough leakage: {r_leak:.0f} ohm; access: {r_access:.0f} ohm")
for name, shift in on_shift.items():
    print(f"Change of insertion loss, {name}: {shift:+.4f} dB")
for name, shift in off_shift.items():
    print(f"Change of isolation, {name}: {shift:+.3f} dB")
print(f"Insertion loss with all effects: {il_all:.3f} dB")
print(f"Isolation with all effects: {iso_all:.2f} dB")
print(f"Available power: {p_av:.0f} W; peak source voltage: {v_s:.2f} V")
print(f"Closed, peak current: {i_peak:.3f} A")
print(f"Rough width: {width:.0f} mm; saturation current: {i_sat:.1f} A")
print(f"Closed, heat in switch: {heat:.3f} W")
print(f"Rough thermal resistance: {r_th:.0f} K/W; rise: {rise:.1f} K")
print(f"Insertion loss, self-heating but no saturation: {il_warm:.3f} dB")
print(f"Open, peak voltage across switch: {v_peak:.1f} V")
print(f"Rough pinch-off: {v_pinch:.0f} V; breakdown: {v_break:.0f} V")
print(f"Gate bias to stay open, matched load and equal split: {v_gate:.1f} V")
print(f"Peak gate-to-terminal voltage: {v_gate_peak:.1f} V")
print("PASS")
```

Output:

```
Line impedance: 50 ohm; frequency: 10 GHz
On-resistance: 2.0 ohm; off-capacitance: 0.10 pF
Product r_on*c_off: 200 fs
Closed: 1 + r_on/(2 Z0) = 1.0200
Insertion loss, formula: 0.1720 dB
Insertion loss, nodal analysis: 0.1720 dB
Insertion loss, linear rule: 0.1737 dB
Closed, transmitted fraction: 96.12 %
Closed, reflected fraction: 0.038 %
Closed, absorbed fraction: 3.84 %
Open reactance magnitude: 159.15 ohm
Open: X/(2 Z0) = 1.5915
Open: 1 + (X/(2 Z0))^2 = 3.5330
Isolation, formula: 5.4815 dB
Isolation, time integration: 5.4815 dB
Open, transmitted fraction: 28.30 %
Open, reflected fraction: 71.70 %
Mistake, magnitudes added: 8.27 dB
Mistake, the 1 dropped: 4.04 dB
Target isolation of one scaled device: 20 dB
  needed off-capacitance: 0.0160 pF
  width relative to original: 0.160
  resulting on-resistance: 12.50 ohm
  resulting insertion loss: 1.02 dB
Rough temperatures: 300 K, 400 K; power 1.5
Hot on-resistance: 3.08 ohm
Rough series inductance: 0.05 nH
Rough shunt capacitance per terminal: 0.02 pF
Rough leakage: 5000 ohm; access: 2 ohm
Change of insertion loss, hot channel: +0.0914 dB
Change of insertion loss, series inductance: +0.0041 dB
Change of insertion loss, shunt capacitance: +0.0171 dB
Change of insertion loss, parallel c_off: -0.0000 dB
Change of isolation, series inductance: -0.123 dB
Change of isolation, shunt capacitance: +0.268 dB
Change of isolation, leakage: +0.120 dB
Change of isolation, access resistance: +0.049 dB
Insertion loss with all effects: 0.269 dB
Isolation with all effects: 5.79 dB
Available power: 10 W; peak source voltage: 63.25 V
Closed, peak current: 0.620 A
Rough width: 1 mm; saturation current: 1.0 A
Closed, heat in switch: 0.384 W
Rough thermal resistance: 30 K/W; rise: 11.5 K
Insertion loss, self-heating but no saturation: 0.182 dB
Open, peak voltage across switch: 53.6 V
Rough pinch-off: -3 V; breakdown: 100 V
Gate bias to stay open, matched load and equal split: -29.8 V
Peak gate-to-terminal voltage: 56.6 V
PASS
```
